# Transconductance of a ballistic single-mode nanowire transistor at finite gate capacitance: verification in Python

```python
# Ballistic single-mode nanowire transistor, Hartree atomic units, T = 0.
# Model: the barrier top is held at the peak of the bare barrier. In a long self-consistent barrier
# the top moves toward the source, which changes gm at finite C and the threshold laws.
# Result under test, for the fixed top: in saturation (0 < eta < VD)  gm = G0/(1 + CQ/C), G0 = 2e^2/h = 1/pi,
# CQ = 1/(pi vF); parabolic band: gm = G0[1-(1+u/EC)^(-1/2)], EC = m/(2 pi^2 C^2); gm = 0 for eta > VD.
# Coaxial hard-wall wire: 1/C = 2 ln(b/R)/eps_ox + gamma/eps_s.
# u: gate overdrive, VD: drain bias, eta: source Fermi level above barrier top, n: line density,
# C: capacitance per length, R: wire radius, b: gate radius, m: effective mass.
# ceiling: gm with eta at the bare subband gap, for a fixed top and a frozen transverse mode.
import numpy as np, sympy as sp
from numpy import pi, sqrt
from numpy.polynomial import Chebyshev
from numpy.polynomial.legendre import leggauss
from scipy import constants as sc
from scipy.optimize import brentq
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal, solve_banded
from scipy.special import j0, j1, jn_zeros, expit

G0 = 1/pi
pc = sc.physical_constants
uS, uA = sc.e**2/sc.hbar*1e6, pc['atomic unit of current'][0]*1e6
kB = sc.k/pc['Hartree energy'][0]
R, b, eps_s, eps_ox, u0, VD, masses = 80., 120., 12., 20., 0.003, 0.01, (0.05, 0.2)
rules = {N: leggauss(N) for N in (24, 60, 300, 400)}
def gauss(lo, hi, N):
    x, w = rules[N]
    return lo + (hi-lo)*(x+1)/2, w*(hi-lo)/2
def root(f, lo, hi, xtol=1e-24): return brentq(f, lo, hi, xtol=xtol, rtol=1e-15, maxiter=500)
def slope(f, x, d): return (f(x+d) - f(x-d))/(2*d)
def close(x, y, tol): return abs(x/y - 1) < tol
def EC(m, C): return m/(2*pi**2*C**2)
def eta_closed(u, m, C): return EC(m, C)*(sqrt(1+u/EC(m, C)) - 1)**2
def gm_closed(u, m, C): return G0*(1 - 1/sqrt(1+u/EC(m, C)))

# bands as (energy, velocity, largest k)
# A band of finite width W (the cosine) also needs its lower edge above muS - W along the whole wire, muS being
# the source Fermi level; otherwise source electrons are turned back at the upper band edge.
def parabolic(m): return (lambda k: k*k/(2*m), lambda k: k/m, 1.0)
kane = (lambda k: (k*k/.05)/(1+sqrt(1+100*k*k/.05)), lambda k: (k/.05)/sqrt(1+100*k*k/.05), 1.0)
tb = 1/(2*.05*60**2)
cosine = (lambda k: 4*tb*np.sin(30*k)**2, lambda k: 120*tb*np.sin(60*k), pi/60)
bands = {'parabolic m=0.05': parabolic(.05), 'parabolic m=0.2': parabolic(.2),
         'Kane m=0.05 alpha=50': kane, 'cosine m=0.05 a=60': cosine}
def kfermi(band, e): return root(lambda k: band[0](k)-e, 0, band[2]) if e > 0 else 0.0
def device(u, vd, band, Csum, gate=1.0):
    eta = root(lambda e: e + (kfermi(band, e)+kfermi(band, e-vd))/(pi*Csum) - gate*u, 0, gate*u)
    k, w = gauss(kfermi(band, eta-vd), kfermi(band, eta), 24)
    return np.dot(w, band[1](k))/pi, eta
def gm_device(u, vd, band, Csum, gate=1.0):
    return slope(lambda x: device(x, vd, band, Csum, gate)[0], u, 3e-4*u)

# capacitance: Gauss-law formula against a radial finite-volume grid
j01, j11 = jn_zeros(0, 1)[0], jn_zeros(1, 1)[0]
kappa = sqrt(j11**2 - j01**2)
gamma = 2*quad(lambda s: s**3*((j0(j01*s)**2+j1(j01*s)**2)/j1(j01)**2)**2, 0, 1)[0]
C_ox = eps_ox/(2*np.log(b/R)); C = 1/(1/C_ox + gamma/eps_s)
h = 0.25; Nw, Ng = round(R/h), round(b/h)
r = (np.arange(Ng)+.5)*h; Wt = r*h; face = (np.arange(Ng)+1)*h
eps = np.where(r < R, eps_s, eps_ox)
cp = face/h*np.append(2*eps[:-1]*eps[1:]/(eps[:-1]+eps[1:]), 2*eps_ox)
cs = face[:Nw]/h; cs[-1] *= 2
def mode(m, V, l=0):
    d = (cs + np.append(0, cs[:-1]))/(2*m*Wt[:Nw]) + l*l/(2*m*r[:Nw]**2) + V
    o = -cs[:-1]/(2*m*sqrt(Wt[:Nw-1]*Wt[1:Nw]))
    E, c = eigh_tridiagonal(d, o, select='i', select_range=(0, 0))
    return E[0], c[:, 0]**2
def poisson(c2, q2=0.0):
    ab = np.zeros((3, Ng))
    ab[1] = cp + np.append(0, cp[:-1]) + q2*eps*Wt
    ab[0, 1:] = -cp[:-1]; ab[2, :-1] = -cp[:-1]
    return solve_banded((1, 1), ab, np.append(2*c2, np.zeros(Ng-Nw)))[:Nw]
bare = {m: mode(m, 0.0) for m in masses}
def shift(n, m):
    E0, c2 = bare[m]
    for _ in range(10): E, c2 = mode(m, n*poisson(c2))
    return E - E0
rho0 = bare[.05][1]; V0 = rho0 @ poisson(rho0)
assert close(V0, 1/C, 2e-4)
res_ratio = (shift(.005, .05) - .005*V0)/(shift(.0025, .05) - .0025*V0)
assert abs(res_ratio - 4) < 0.3          # mode deformation shifts the subband energy at second order in n
def gm_schrodinger_poisson(u, m):
    f = lambda x: G0*root(lambda e: e + shift(sqrt(2*m*e)/pi, m) - x, 0, x, 1e-13)
    return slope(f, u, 3e-5)

print(f"inputs: R={R} bohr, b={b} bohr, eps_s={eps_s}, eps_ox={eps_ox}")
print(f"inputs: u={u0} Eh/e, VD={VD} Eh/e")
print(f"G0 = {G0:.6f} e^2/hbar = {G0*uS:.4f} uS")
print(f"j01={j01:.5f}, j11={j11:.5f}, kappa={kappa:.5f}, gamma={gamma:.5f}")
print(f"1/C_ox={1/C_ox:.5f}, gamma/eps_s={gamma/eps_s:.5f}, 1/C={1/C:.5f}, grid {V0:.5f} (a.u.)")
print(f"C_ox={C_ox:.4f}, C={C:.4f} (4 pi eps0); C={C*4*pi*sc.epsilon_0*1e9:.4f} aF/nm")
print(f"subband-shift residual ratio for the lighter mass, n=0.005 vs 0.0025 /bohr: {res_ratio:.3f}")

# ring sums and self-consistent finite differences, four dispersions
dk = 1e-7; kr = (np.arange(500000)+.5)*dk
for name, band in bands.items():
    e = band[0](kr); I_ring = 2*dk/(2*pi)*np.gradient(e, dk)[e < u0].sum()
    assert close(I_ring, u0/pi, 1e-4)
    g_inf = gm_device(u0, VD, band, 1e9); assert close(g_inf, G0, 1e-6)
    for Cs, gate in ((C, 1.0), (1.25*C, 0.8)):
        eta = device(u0, VD, band, Cs, gate)[1]
        CQ = 1/(pi*band[1](kfermi(band, eta)))
        assert close(gm_device(u0, VD, band, Cs, gate), G0*gate*Cs/(Cs+CQ), 1e-5)
    assert abs(gm_device(u0, 1e-3, band, C)) < 1e-6
    assert close(device(u0, 1e-3, band, C)[0], 1e-3/pi, 1e-8)
    print(f"{name}: ring I pi/eta={I_ring*pi/u0:.5f}, gm/G0 C=1e9 {g_inf/G0:.6f}, "
          f"C {gm_device(u0, VD, band, C)/G0:.4f}")

# symbolic solution in units EC = 1 and its expansions
w_, y_ = sp.symbols('w y')
ysol = [s for s in sp.solve(y_**2+2*y_-w_, y_) if s.subs(w_, 1) > 0][0]
gsym = sp.diff(ysol**2, w_); s_ = sp.Rational(1, 1000)
assert abs(((gsym.subs(w_, 1/s_**2)-(1-s_+s_**3/2))/s_**5).evalf(50) + sp.Rational(3, 8)) < 1e-3
assert abs(((gsym.subs(w_, s_)-(s_/2-3*s_**2/8))/s_**3).evalf(50) - sp.Rational(5, 16)) < 1e-3
for Cx in (5., 100.):
    gth = gm_device(EC(.05, Cx), VD, parabolic(.05), Cx)
    assert close(gth, G0*(1-1/sqrt(2)), 1e-5)
    ux = .01*EC(.05, Cx)                  # next term is -u/(2 EC) = -0.5 percent
    assert close(device(ux, VD, parabolic(.05), Cx)[0], pi*Cx**2*ux**2/(2*.05), 1e-2)
print(f"gm/G0 at u=EC (C=100) = {gth/G0:.5f}")

# Hartree-Fock: closed parametric form against an iterated band
Vsq = Chebyshev.interpolate(lambda x: np.array([rho0 @ poisson(rho0, t) for t in x]), 40, [0, .07**2])
Vq = lambda q: Vsq(np.asarray(q)**2)
def hf_closed(u, m):
    k1 = lambda K: m*(Vq(0.)-Vq(K))/(2*pi)
    def u_of(K):
        q, w = gauss(0, K, 24)
        return K*(K+2*k1(K))/(2*m) + k1(K)**2/(2*m) + K*Vq(0.)/pi - np.dot(w, Vq(q))/(2*pi)
    K = root(lambda K: u_of(K)-u, 1e-4, .05, 1e-15)
    d1 = -m*2*K*Vsq.deriv()(K*K)/(2*pi); de = (K + k1(K) + K*d1)/m
    du = de + k1(K)*d1/m + Vq(0.)/pi - Vq(K)/(2*pi)
    return G0*de/du, K, k1(K), K*(K+2*k1(K))/(2*m)
def hf_iterated_current(u, m, V):
    ka, kb = 0.0, sqrt(2*m*eta_closed(u, m, C))
    for _ in range(30):
        q, w = gauss(ka, kb, 24); hartree = (kb-ka)*V(0.)/pi
        band = lambda k: k*k/(2*m) + hartree - u - V(np.subtract.outer(k, q)) @ w/(2*pi)
        na = root(lambda k: slope(band, k, 1e-5), -.005, (ka+kb)/2, 1e-15)
        ka, kb = na, root(band, na, .05, 1e-15)
    k, wk = gauss(ka, kb, 24); v = slope(band, k, 1e-5)
    assert np.all(v > 0)
    return np.dot(wk, v)/pi
contact = lambda q: np.asarray(q)*0 + 1/C
g_ct = slope(lambda x: hf_iterated_current(x, .2, contact), u0, 1e-5)
assert close(g_ct, gm_closed(u0, .2, 2*C), 1e-4)

for m, tol_sp in zip(masses, (3e-3, 2e-2)):   # tolerance: estimated order-n^2 energy shift from mode deformation
    band = parabolic(m); eta = eta_closed(u0, m, C); g = gm_closed(u0, m, C)
    I, eta_num = device(u0, VD, band, C)
    assert close(eta_num, eta, 1e-9) and close(gm_device(u0, VD, band, C), g, 1e-5)
    gap = kappa**2/(2*m*R*R); gap_grid = mode(m, 0.0, 1)[0] - bare[m][0]
    assert close(gap_grid, gap, 1e-3) and eta < min(gap, VD)
    gmax = G0/(1 + m*R/(pi*kappa*C)); umax = gap_grid + sqrt(2*m*gap_grid)/(pi*C)
    assert close(gm_device(umax, .05, band, C), gmax, 1e-3)
    uc = VD + sqrt(2*m*VD)/(pi*C)
    assert gm_device(.99*uc, VD, band, C) > .5*G0 and abs(gm_device(1.01*uc, VD, band, C)) < 1e-6
    gsp = gm_schrodinger_poisson(u0, m); assert gsp > g and close(gsp, g, tol_sp)
    ghf, K, k1, ehf = hf_closed(u0, m)
    assert close(slope(lambda x: hf_iterated_current(x, m, Vq), u0, 1e-5), ghf, 1e-4)
    assert g < ghf < G0 and ehf < gap
    k = sqrt(2*m*eta); s = sqrt(EC(m, C)/u0)
    print(f"--- m = {m} m_e")
    print(f"EC={EC(m, C):.4e} Eh, u/EC={u0/EC(m, C):.3f}, s={s:.5f}")
    print(f"eta={eta:.5e} Eh, gap={gap:.5e} Eh, u_c={uc:.5f} Eh/e")
    print(f"kF={k:.5f} /bohr, n={k/pi:.5e} /bohr, vF={k/m:.5f} a.u.")
    print(f"CQ={m/(pi*k):.4f} (4 pi eps0), CQ/C={m/(pi*k*C):.5f}, n/C={k/(pi*C):.4e} Eh")
    print(f"I={I:.5e} e Eh/hbar = {I*uA:.4f} uA")
    print(f"gm/G0={g/G0:.5f}; gm={g:.5f} e^2/hbar = {g*uS:.3f} uS")
    print(f"gm/G0: 1-s {1-s:.5f}, 1-s+s^3/2 {1-s+s**3/2:.5f}, oxide only {gm_closed(u0, m, C_ox)/G0:.5f}")
    print(f"gm/G0: Schrodinger-Poisson {gsp/G0:.5f}, ceiling {gmax/G0:.5f} at u={umax:.5f} Eh/e")
    print(f"HF: K={K:.5f}, k1={k1:.3e} /bohr, V(K)/V(0)={Vq(K)/Vq(0.):.4f}, eta={ehf:.5e} Eh")
    print(f"gm/G0: HF {ghf/G0:.5f}, contact exchange (C->2C) {gm_closed(u0, m, 2*C)/G0:.5f}")

# finite temperature, m = 0.05
m = .05; eta = eta_closed(u0, m, C); g0T = gm_closed(u0, m, C)
def thermal(u, kT):
    def occ(e):
        k, w = gauss(0, sqrt(2*m*(max(e, 0)+40*kT)), 400)
        return k, w, expit((e-k*k/(2*m))/kT), expit((e-VD-k*k/(2*m))/kT)
    def balance(e):
        k, w, fs, fd = occ(e); return e + w @ (fs+fd)/(pi*C) - u
    e = root(balance, -.05, u, 1e-16); k, w, fs, fd = occ(e)
    return w @ (k/m*(fs-fd))/pi, e, w @ (fs*(1-fs)+fd*(1-fd))/(pi*kT)
for T in (20., 300.):
    kT = kB*T; _, e, CQT = thermal(u0, kT); df = expit(e/kT) - expit((e-VD)/kT)
    gT = G0*df/(1 + CQT/C)
    assert close(slope(lambda x: thermal(x, kT)[0], u0, 3e-6), gT, 1e-4)
    if T == 20.: assert close(gT, g0T, 1e-3)
    print(f"T={T:.0f} K: kT={kT:.3e} Eh, eta={e:.4e} Eh, fS-fD={df:.4f}, CQ={CQT:.4f}, gm/G0={gT/G0:.4f}")

# lattice scattering states over Eb/cosh^2(x/L); source level fixed at Eb0 + eta
a, Eb0 = 2.0, 0.01; t = 1/(2*m*a*a); muS = Eb0 + eta
klat = lambda E: 2*np.arcsin(sqrt(E/(4*t)))/a
def scatter(Eb, L):
    kl, wl = gauss(0, klat(muS-VD), 60); kh, wh = gauss(klat(muS-VD), klat(muS), 300)
    k = np.append(kl, kh); z = np.exp(1j*k*a); c = 2*np.cos(k*a); N = round(9*L/a)
    nxt, p = z.copy(), np.ones_like(z)
    for j in range(N, -N, -1):
        if j == 0: top = p
        nxt, p = p, (c + Eb/np.cosh(j*a/L)**2/t)*p - nxt
    A2 = abs((nxt - p/z)/(z - 1/z))**2
    n = np.append(2*wl, wh) @ (abs(top)**2/A2)/pi
    return wh @ (2*t*a*np.sin(kh*a)/A2[60:])/pi, n
print(f"scattering test: m={m}, Eb={Eb0} Eh, lattice a={a} bohr, eta={eta:.5e} Eh")
out = {}
for L in (100., 500., 1000.):
    (Ip, n_p), (Im, n_m), (_, n_0) = scatter(Eb0+1e-5, L), scatter(Eb0-1e-5, L), scatter(Eb0, L)
    om = sqrt(2*Eb0/m)/L
    out[L] = ((Im-Ip)/2e-5, (Im-Ip)/(2e-5 + (n_m-n_p)/C), n_0*pi/sqrt(2*m*eta)-1, -(om/eta)**2/48)
    print(f"L={L:.0f} bohr: omega={om:.3e} Eh, gm/G0 QCL {out[L][0]/G0:.5f}, C {out[L][1]/G0:.5f}, "
          f"dn/n {out[L][2]:.2e} (series {out[L][3]:.2e})")
assert close(out[1000.][0], G0, 1e-4) and out[100.][0] < .95*G0
assert close(out[1000.][1], g0T, 2e-3) and abs(out[500.][1]-g0T) > abs(out[1000.][1]-g0T)
assert close(out[1000.][2], out[1000.][3], .15)   # higher orders and lattice: a few percent
print("every check passed")
```

Output:

```
inputs: R=80.0 bohr, b=120.0 bohr, eps_s=12.0, eps_ox=20.0
inputs: u=0.003 Eh/e, VD=0.01 Eh/e
G0 = 0.318310 e^2/hbar = 77.4809 uS
j01=2.40483, j11=3.83171, kappa=2.98308, gamma=1.36284
1/C_ox=0.04055, gamma/eps_s=0.11357, 1/C=0.15412, grid 0.15412 (a.u.)
C_ox=24.6630, C=6.4886 (4 pi eps0); C=0.7220 aF/nm
subband-shift residual ratio for the lighter mass, n=0.005 vs 0.0025 /bohr: 3.988
parabolic m=0.05: ring I pi/eta=1.00000, gm/G0 C=1e9 1.000000, C 0.8598
parabolic m=0.2: ring I pi/eta=1.00000, gm/G0 C=1e9 1.000000, C 0.7275
Kane m=0.05 alpha=50: ring I pi/eta=1.00000, gm/G0 C=1e9 1.000000, C 0.8399
cosine m=0.05 a=60: ring I pi/eta=1.00000, gm/G0 C=1e9 1.000000, C 0.8450
gm/G0 at u=EC (C=100) = 0.29289
--- m = 0.05 m_e
EC=6.0164e-05 Eh, u/EC=49.864, s=0.14161
eta=2.26216e-03 Eh, gap=1.39044e-02 Eh, u_c=0.01155 Eh/e
kF=0.01504 /bohr, n=4.78754e-03 /bohr, vF=0.30081 a.u.
CQ=1.0582 (4 pi eps0), CQ/C=0.16308, n/C=7.3784e-04 Eh
I=7.20069e-04 e Eh/hbar = 4.7695 uA
gm/G0=0.85978; gm=0.27368 e^2/hbar = 66.617 uS
gm/G0: 1-s 0.85839, 1-s+s^3/2 0.85981, oxide only 0.96277
gm/G0: Schrodinger-Poisson 0.86062, ceiling 0.93828 at u=0.01573 Eh/e
HF: K=0.01567, k1=3.664e-04 /bohr, V(K)/V(0)=0.7013, eta=2.57007e-03 Eh
gm/G0: HF 0.91156, contact exchange (C->2C) 0.92937
--- m = 0.2 m_e
EC=2.4066e-04 Eh, u/EC=12.466, s=0.28323
eta=1.71509e-03 Eh, gap=3.47609e-03 Eh, u_c=0.01310 Eh/e
kF=0.02619 /bohr, n=8.33727e-03 /bohr, vF=0.13096 a.u.
CQ=2.4306 (4 pi eps0), CQ/C=0.37459, n/C=1.2849e-03 Eh
I=5.45931e-04 e Eh/hbar = 3.6160 uA
gm/G0=0.72749; gm=0.23157 e^2/hbar = 56.367 uS
gm/G0: 1-s 0.71677, 1-s+s^3/2 0.72813, oxide only 0.92569
gm/G0: Schrodinger-Poisson 0.73729, ceiling 0.79169 at u=0.00531 Eh/e
HF: K=0.02684, k1=2.680e-03 /bohr, V(K)/V(0)=0.4537, eta=2.16128e-03 Eh
gm/G0: HF 0.80290, contact exchange (C->2C) 0.85978
T=20 K: kT=6.334e-05 Eh, eta=2.2624e-03 Eh, fS-fD=1.0000, CQ=1.0592, gm/G0=0.8597
T=300 K: kT=9.500e-04 Eh, eta=2.3059e-03 Eh, fS-fD=0.9186, CQ=1.1404, gm/G0=0.7813
scattering test: m=0.05, Eb=0.01 Eh, lattice a=2.0 bohr, eta=2.26216e-03 Eh
L=100 bohr: omega=6.325e-03 Eh, gm/G0 QCL 0.90073, C 0.77838, dn/n -6.65e-02 (series -1.63e-01)
L=500 bohr: omega=1.265e-03 Eh, gm/G0 QCL 0.99998, C 0.85630, dn/n -7.43e-03 (series -6.51e-03)
L=1000 bohr: omega=6.325e-04 Eh, gm/G0 QCL 1.00000, C 0.85904, dn/n -1.64e-03 (series -1.63e-03)
every check passed
```
